# Image energy near a metal sphere and its contact barrier: test program

```python
"""
Image energy of a point charge q outside a conducting sphere of radius R.
Result under test (x = height above the surface, A = q^2/(16 pi eps)):
    grounded sphere:  W(x) = -A/x + A/(2R+x) = -A/x + A/(2R) - A x/(4R^2) + ...
so the leading curvature correction is the constant A/(2R) = q^2/(32 pi eps R).
For a barrier in the sphere's own field (outward force f at the surface) the
top lies at -2 sqrt(A f) + 3A/(2R) - A x0/(4R^2), with x0 = sqrt(A/f).
Tests use q = R = 4 pi eps = 1 (A = 1/4); the example uses eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- electrostatics from the boundary condition, no image charge ----------
LMAX = 400
nodes, weights = np.polynomial.legendre.leggauss(800)
legendre_table = np.polynomial.legendre.legvander(nodes, LMAX)
degree = np.arange(LMAX + 1)


def induced_multipoles(r, mode="grounded", potential=0.0):
    """Coefficients b_l of the induced potential sum b_l P_l / s^(l+1)."""
    bare = 1 / np.sqrt(1 + r * r - 2 * r * nodes)
    b = -(2 * degree + 1) / 2 * (legendre_table.T @ (weights * bare))
    if mode == "neutral":
        b[0] = 0.0            # no net charge on the sphere
    else:
        b[0] += potential     # surface held at the given potential
    return b


def radial_force(r, **kw):
    b = induced_multipoles(r, **kw)
    return np.sum(b * (degree + 1) * (1 / r) ** (degree + 2.0))


def work_from_infinity(r, **kw):
    """Integral of the radial force from r to infinity, with u = 1/r."""
    return quad(lambda u: radial_force(1 / u, **kw) / u**2, 0, 1 / r,
                epsabs=1e-9, epsrel=1e-9)[0]


def sphere_energy(x, A, R):
    return -A / x + A / (2 * R + x)


for height in (0.3, 0.5, 1.5):
    r = 1 + height
    formula = sphere_energy(height, 0.25, 1.0)
    assert abs(work_from_infinity(r) - formula) < 1e-7
    held = work_from_infinity(r, potential=0.7)
    assert abs(held - (formula + 0.7 / r)) < 1e-7
    neutral = work_from_infinity(r, mode="neutral")
    assert abs(neutral - (formula + 0.5 / r**2)) < 1e-7

# Near-surface limit: half the induced potential at the charge is the energy,
# a relation that is itself checked against the work integral.
def half_potential(r, **kw):
    b = induced_multipoles(r, **kw)
    return 0.5 * np.sum(b * (1 / r) ** (degree + 1.0))


assert abs(half_potential(1.5) - work_from_infinity(1.5)) < 1e-7
heights = np.array([0.05, 0.10, 0.15, 0.20])
excess = [half_potential(1 + h) + 0.25 / h for h in heights]
fit_grounded = np.polyfit(heights, excess, 3)
assert abs(fit_grounded[-1] - 1 / 8) < 1e-5
assert abs(fit_grounded[-2] + 1 / 16) < 2e-4
excess_neutral = [half_potential(1 + h, mode="neutral") + 0.25 / h for h in heights]
fit_neutral = np.polyfit(heights, excess_neutral, 3)
# the cubic fit leaves a fourth-order remainder of a few 1e-4 here
assert abs(fit_neutral[-1] - 5 / 8) < 2e-3

# ---------- example inputs (eV, nm); material values are rough typical ones ----------
e, eps0, hbar = const.e, const.epsilon_0, const.hbar
coulomb = e / (4 * np.pi * eps0) * 1e9           # e^2/(4 pi eps0), eV nm
R = 20.0                                         # nm
field_MV_cm = 0.2
f = field_MV_cm * 0.1                            # eV/nm
eps_opt, eps_opt_other_axis, eps_static = 4.0, 4.4, 12.0
mass, mass_light = 0.3, 0.2                      # in electron masses
donors_cm3 = 1e17
phonon_eV = 0.09
breakdown_MV_cm = 2.0
gold_density = 59.0                              # conduction electrons per nm^3
T_use = 600.0
kT = const.k * T_use / e


def image_constant(eps_r):
    return coulomb / (4 * eps_r)


def barrier(x, A, R, f, uniform=False):
    drop = f * x if uniform else f * R * x / (R + x)
    return sphere_energy(x, A, R) - drop


def barrier_top(A, R, f, uniform=False):
    x0 = np.sqrt(A / f)
    best = minimize_scalar(lambda x: -barrier(x, A, R, f, uniform),
                           bounds=(0.2 * x0, 3 * x0), method="bounded",
                           options={"xatol": 1e-9})
    return best.x, -best.fun


A = image_constant(eps_opt)
x0 = np.sqrt(A / f)
plane_lowering = 2 * np.sqrt(A * f)
big_R = 2000.0
_, top_uniform = barrier_top(A, big_R, f, uniform=True)
assert abs((top_uniform + plane_lowering) * big_R / A - 0.5) < 1e-3
_, top_own = barrier_top(A, big_R, f)
assert abs((top_own + plane_lowering) * big_R / A - 1.5) < 1e-3
second = (top_own + plane_lowering - 1.5 * A / big_R) * big_R**2 / (A * x0)
assert abs(second + 0.25) < 0.01

x_top, U_top = barrier_top(A, R, f)
_, U_top_uniform = barrier_top(A, R, f, uniform=True)
rise = U_top + plane_lowering
assert abs(rise - (1.5 * A / R - A * x0 / (4 * R**2))) < 0.02 * rise

# ---------- depletion layer around the sphere ----------
N = donors_cm3 * 1e-21                           # nm^-3
g = 4 * np.pi * coulomb / eps_static * N / 3     # e^2 N/(3 eps), eV/nm^2
R_dep = (R**3 + f * R**2 / g) ** (1 / 3)


def depletion_drop(x):
    r = R + x
    return g * (R_dep**3 * (1 / R - 1 / r) - (r**2 - R**2) / 2)


def gauss_force(r):
    enclosed = 4 * np.pi * R**2 * f - 4 * np.pi * coulomb / eps_static * N \
        * 4 * np.pi / 3 * (r**3 - R**3)
    return enclosed / (4 * np.pi * r**2)


bending = depletion_drop(R_dep - R)
assert abs(quad(gauss_force, R, R_dep)[0] - bending) < 1e-8
space_charge = f * R * x_top / (R + x_top) - depletion_drop(x_top)
Nc = 2 * (mass * const.m_e * const.k * T_use / (2 * np.pi * hbar**2)) ** 1.5 * 1e-6
bare_barrier = bending + kT * np.log(Nc / donors_cm3)

# ---------- tunnelling and reflection at the smooth barrier top only (WKB) ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(60)


def hbar2_over_m(m):
    return hbar**2 / (m * const.m_e) / e * 1e18  # eV nm^2


def twice_action(E, m):
    def gap(x):
        return barrier(x, A, R, f) - E
    left, right = brentq(gap, 1e-6, x_top), brentq(gap, x_top, 1e4)
    t = gl_x * np.pi / 2
    half = (right - left) / 2
    x = (left + right) / 2 + half * np.sin(t)
    kappa = np.sqrt(np.maximum(2 * gap(x) / hbar2_over_m(m), 0))
    return 2 * np.sum(gl_w * np.pi / 2 * half * np.cos(t) * kappa)


def top_quantum(m):
    curvature = (2 * A / x_top**3 - 2 * A / (x_top + 2 * R)**3
                 - 2 * f * R**2 / (R + x_top)**3)
    return np.sqrt(curvature * hbar2_over_m(m))


small = 5e-4
parabolic = 2 * np.pi * small / top_quantum(mass)
assert abs(twice_action(U_top - small, mass) / parabolic - 1) < 0.02


def current_factor(T, m):
    """Thermal current with transmission 1/(1+exp(2K)) over the classical one.

    Reflection from the steep image well and the metal interface is left out;
    it can outweigh this gain and make the net quantum effect a reduction.
    """
    kt = const.k * T / e
    depth = U_top + bending                      # top above the bulk band edge
    below = depth * (gl_x + 1) / 2
    trans = np.array([1 / (1 + np.exp(twice_action(U_top - d, m))) for d in below])
    low = np.sum(gl_w * depth / 2 * trans * np.exp(below / kt)) / kt
    hw = top_quantum(m)
    high = quad(lambda d: np.exp(-d / kt) / (1 + np.exp(-2 * np.pi * d / hw)),
                0, 30 * kt)[0] / kt
    return low + high


factor_hot = current_factor(T_use, mass)
factor_hot_light = current_factor(T_use, mass_light)
factor_room = current_factor(300.0, mass)
kT_room = const.k * 300.0 / e

# ---------- field penetration into the metal (flat surface, Thomas-Fermi) ----------
fermi_eV = hbar2_over_m(1.0) / 2 * (3 * np.pi**2 * gold_density) ** (2 / 3)
screening = np.sqrt(2 * fermi_eV / (3 * gold_density * 4 * np.pi * coulomb))


def penetration_rise(x, length):
    def missing(k):
        p = np.sqrt(k * k + 1 / length**2)
        return np.exp(-2 * k * x) * (1 - (p - eps_opt * k) / (p + eps_opt * k))
    return 2 * A * quad(missing, 0, 40 / x, epsabs=1e-12, limit=200)[0]


tiny = 1e-3
assert abs(penetration_rise(x_top, tiny) / (A * eps_opt * tiny / x_top**2) - 1) < 0.02

# ---------- other neglected effects ----------
A_static = image_constant(eps_static)
_, U_static = barrier_top(A_static, R, f)
plane_static = 2 * np.sqrt(A_static * f)
_, U_axis = barrier_top(image_constant(eps_opt_other_axis), R, f)
speed = np.sqrt(2 * const.k * T_use / (np.pi * mass * const.m_e))
transit = x_top * 1e-9 / speed
phase = phonon_eV * e / hbar * transit
isolated_extra = 2 * A * R / (R + x_top)**2


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Tests in units q = R = 4 pi eps = 1")
show("grounded sphere, extrapolated constant (1/8 expected)", fit_grounded[-1], "", 6)
show("grounded sphere, extrapolated slope (-1/16 expected)", fit_grounded[-2], "", 5)
show("neutral sphere, extrapolated constant (5/8 expected)", fit_neutral[-1], "", 4)
show("barrier, second-order coefficient (-1/4 expected)", second, "", 4)
print("Example inputs (material values rough)")
show("radius R", R, "nm", 0)
show("surface field", field_MV_cm, "MV/cm", 1)
show("optical relative permittivity", eps_opt, "", 1)
show("static relative permittivity", eps_static, "", 1)
show("effective mass", mass, "electron masses", 1)
print(f"donor density: {donors_cm3:.1e} cm^-3")
show("temperature", T_use, "K", 0)
show("thermal energy kT", 1e3 * kT, "meV")
print("Image energy, optical permittivity")
show("A = q^2/(16 pi eps)", 1e3 * A, "meV nm")
for x in (1.0, 2.0, 5.0):
    plane, exact = -A / x, sphere_energy(x, A, R)
    print(f"x = {x:.0f} nm: plane {1e3*plane:.2f}, sphere {1e3*exact:.2f}, "
          f"difference {1e3*(exact-plane):.3f} meV")
show("constant shift A/(2R)", 1e3 * A / (2 * R), "meV", 3)
print("Barrier")
show("planar top position x0", x0, "nm", 3)
show("planar lowering", 1e3 * plane_lowering, "meV")
show("rise from decay of the field A/R", 1e3 * A / R, "meV", 3)
show("total first-order rise 3A/(2R)", 1e3 * 1.5 * A / R, "meV", 3)
show("second-order term -A x0/(4R^2)", -1e3 * A * x0 / (4 * R**2), "meV", 3)
show("numerical rise, sphere's own field", 1e3 * rise, "meV", 3)
show("numerical rise, uniform field", 1e3 * (U_top_uniform + plane_lowering), "meV", 3)
show("numerical top position, own field", x_top, "nm", 3)
show("numerical lowering, own field", -1e3 * U_top, "meV")
show("Boltzmann factor of the rise, exp(-rise/kT)", np.exp(-rise / kT), "", 3)
print("Neglected effects")
show("static permittivity: planar lowering", 1e3 * plane_static, "meV")
show("static permittivity: curvature rise", 1e3 * (U_static + plane_static), "meV", 3)
show("transit time to the top at constant thermal speed (no image-force acceleration)", 1e15 * transit, "fs", 1)
show("phonon phase in that time (phonon 0.09 eV, rough)", phase, "rad", 2)
show("permittivity 4.4 instead of 4.0: top rises by", 1e3 * (U_axis - U_top), "meV")
show("smooth-top WKB current factor at 600 K (no well or interface reflection)", factor_hot, "", 3)
show("same as effective lowering", 1e3 * kT * np.log(factor_hot), "meV")
show("same with mass 0.2", 1e3 * kT * np.log(factor_hot_light), "meV")
show("smooth-top WKB current factor at 300 K (no well or interface reflection)", factor_room, "", 3)
show("same as effective lowering at 300 K", 1e3 * kT_room * np.log(factor_room), "meV")
show("smeared-out donor charge: energy at x_top rises by", 1e3 * space_charge, "meV", 3)
show("Thomas-Fermi length of gold", screening, "nm", 4)
show("image-field penetration: energy at x_top rises by", 1e3 * penetration_rise(x_top, screening), "meV")
show("isolated grain of fixed charge, electron from outside: extra energy at top", 1e3 * isolated_extra, "meV")
show("outer radius of depletion layer", R_dep, "nm", 1)
show("band bending (depletion approximation)", bending, "eV", 3)
show("implied barrier before lowering (same approximation)", bare_barrier, "eV", 3)
show("band density of states / donor density", Nc / donors_cm3, "", 0)
show("field / rough breakdown field of 2 MV/cm", field_MV_cm / breakdown_MV_cm, "", 2)
print("all tests passed")
```

Output:

```
Tests in units q = R = 4 pi eps = 1
grounded sphere, extrapolated constant (1/8 expected): 0.124999
grounded sphere, extrapolated slope (-1/16 expected): -0.06246
neutral sphere, extrapolated constant (5/8 expected): 0.6248
barrier, second-order coefficient (-1/4 expected): -0.2501
Example inputs (material values rough)
radius R: 20 nm
surface field: 0.2 MV/cm
optical relative permittivity: 4.0
static relative permittivity: 12.0
effective mass: 0.3 electron masses
donor density: 1.0e+17 cm^-3
temperature: 600 K
thermal energy kT: 51.70 meV
Image energy, optical permittivity
A = q^2/(16 pi eps): 90.00 meV nm
x = 1 nm: plane -90.00, sphere -87.80, difference 2.195 meV
x = 2 nm: plane -45.00, sphere -42.86, difference 2.143 meV
x = 5 nm: plane -18.00, sphere -16.00, difference 2.000 meV
constant shift A/(2R): 2.250 meV
Barrier
planar top position x0: 2.121 nm
planar lowering: 84.85 meV
rise from decay of the field A/R: 4.500 meV
total first-order rise 3A/(2R): 6.750 meV
second-order term -A x0/(4R^2): -0.119 meV
numerical rise, sphere's own field: 6.624 meV
numerical rise, uniform field: 2.137 meV
numerical top position, own field: 2.369 nm
numerical lowering, own field: 78.23 meV
Boltzmann factor of the rise, exp(-rise/kT): 0.880
Neglected effects
static permittivity: planar lowering: 48.99 meV
static permittivity: curvature rise: 2.226 meV
transit time to the top at constant thermal speed (no image-force acceleration): 17.1 fs
phonon phase in that time (phonon 0.09 eV, rough): 2.33 rad
permittivity 4.4 instead of 4.0: top rises by: 3.35 meV
smooth-top WKB current factor at 600 K (no well or interface reflection): 1.033
same as effective lowering: 1.69 meV
same with mass 0.2: 2.48 meV
smooth-top WKB current factor at 300 K (no well or interface reflection): 1.160
same as effective lowering at 300 K: 3.84 meV
smeared-out donor charge: energy at x_top rises by: 0.393 meV
Thomas-Fermi length of gold: 0.0587 nm
image-field penetration: energy at x_top rises by: 3.44 meV
isolated grain of fixed charge, electron from outside: extra energy at top: 7.19 meV
outer radius of depletion layer: 55.1 nm
band bending (depletion approximation): 0.201 eV
implied barrier before lowering (same approximation): 0.447 eV
band density of states / donor density: 117
field / rough breakdown field of 2 MV/cm: 0.10
all tests passed
```
